# Hybrid matrix elements across a staggered diamond bond: a numerical check

```python
"""Hybrid-hybrid matrix elements across a staggered diamond bond.

Result under test: with sp3 hybrids h(n) = (s + sqrt(3) p_n)/2 on two bonded
atoms A and B, the 16 couplings take four values
  T1 facing-facing, T2 facing-back, T3 back-back trans, T4 back-back gauche,
which are an invertible linear map of the two-centre bond integrals
  Vss, Vsp (s on A, p on B pointing away from A), Vpps (sigma), Vppp (pi).
The two-parameter (Weaire-Thorpe) model keeps T1 and the on-site coupling V1.
Independent roads: Gaussian integrals over free-atom orbitals of silicon, and
diagonalization of Bloch matrices.
"""
import numpy as np
from scipy import constants as const
from scipy.spatial.transform import Rotation
from pyscf import gto, scf

ROOT3 = np.sqrt(3.0)
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
HYB_A = 0.5 * np.hstack([np.ones((4, 1)), TETRA])    # rows: hybrids in s,x,y,z
HYB_B = 0.5 * np.hstack([np.ones((4, 1)), -TETRA])


def hybrid_from_bond(v):
    ss, sp, pps, ppp = v
    back = ss + 2 / ROOT3 * sp - pps / 3
    return np.array([(ss - 2 * ROOT3 * sp - 3 * pps) / 4,
                     (ss - 2 / ROOT3 * sp + pps) / 4,
                     (back - 8 / 3 * ppp) / 4,
                     (back + 4 / 3 * ppp) / 4])


def bond_from_hybrid(t):
    t1, t2, t3, t4 = t
    return np.array([(t1 + 6 * t2 + 3 * t3 + 6 * t4) / 4,
                     ROOT3 / 4 * (-t1 - 2 * t2 + t3 + 2 * t4),
                     0.75 * (-t1 + 2 * t2 - (t3 + 2 * t4) / 3),
                     t4 - t3])


def hybrid_block(t, bond):
    """4x4 couplings when hybrid number `bond` on each atom faces the other."""
    block = np.empty((4, 4))
    for i in range(4):
        for j in range(4):
            facing = (i == bond) + (j == bond)
            if facing == 2:
                block[i, j] = t[0]
            elif facing == 1:
                block[i, j] = t[1]
            else:
                block[i, j] = t[2] if i == j else t[3]
    return block


def free_atom(basis_name):
    """3s and 3p orbitals of the Si triplet ground state, s and p functions."""
    shells = [sh for sh in gto.basis.load(basis_name, 'Si') if sh[0] < 2]
    mol = gto.M(atom='Si 0 0 0', basis={'Si': shells}, spin=2, verbose=0)
    mf = scf.ROHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    labels = mol.ao_labels(fmt=None)
    rows_s = [i for i, lab in enumerate(labels) if lab[2].endswith('s')]
    rows_p = [[i for i, lab in enumerate(labels)
               if lab[2].endswith('p') and lab[3] == axis] for axis in 'xyz']
    double = np.where(mf.mo_occ == 2)[0]
    top = double[np.argmax(mf.mo_energy[double])]
    orb_s = mf.mo_coeff[:, top]
    assert np.abs(orb_s[np.ravel(rows_p)]).max() < 1e-3   # pure s
    orb_open = mf.mo_coeff[:, np.where(mf.mo_occ == 1)[0][0]]
    assert np.abs(orb_open[rows_s]).max() < 1e-3          # pure p
    left, sing, _ = np.linalg.svd(np.array([orb_open[r] for r in rows_p]).T)
    assert sing[1] < 1e-3 * sing[0]                       # one radial shape
    coef = np.zeros((mol.nao, 4))
    coef[rows_s, 0] = orb_s[rows_s]
    for c in range(3):
        coef[rows_p[c], c + 1] = left[:, 0]
    overlap = mol.intor('int1e_ovlp')
    coef /= np.sqrt(np.diag(coef.T @ overlap @ coef))
    tail = mol.eval_gto('GTOval_sph', np.array([[3.0, 3.0, 3.0]])) @ coef
    return shells, coef * np.sign(tail[0])                # outer lobe positive


def two_centre(atom, vector, operator):
    """4x4 integrals (s,x,y,z on A at origin; same on B at vector, in bohr)."""
    shells, coef = atom
    mol = gto.M(atom=[['Si', (0., 0., 0.)], ['Si', tuple(vector)]],
                unit='Bohr', basis={'Si': shells}, verbose=0)
    n = mol.nao // 2
    if operator == 'overlap':
        full = mol.intor('int1e_ovlp')
    else:
        full = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    return coef.T @ full[:n, n:] @ coef


def along_z(atom, distance, operator):
    m = two_centre(atom, (0., 0., distance), operator)
    return np.array([m[0, 0], m[0, 3], m[3, 3], m[1, 1]])


# ---------- inputs ----------
d_nm = 0.235
split = 7.0                                   # e_p - e_s in eV
eps_p, eps_s = 0.0, -split
eta = np.array([-1.32, 1.42, 2.22, -0.63])
eta_other = np.array([-1.40, 1.84, 3.24, -0.81])
scale = const.hbar**2 / (const.m_e * (d_nm * 1e-9)**2) / const.e
d_bohr = d_nm * 1e-9 / const.physical_constants['Bohr radius'][0]

# ---------- the map against real two-centre integrals ----------
atom_tz, atom_qz = free_atom('cc-pvtz'), free_atom('cc-pvqz')
unit = np.ones(3) / ROOT3
map_error = 0.0
for operator in ('overlap', 'core'):
    v_axis = along_z(atom_qz, d_bohr, operator)
    raw = two_centre(atom_qz, d_bohr * unit, operator)
    direct = HYB_A @ raw @ HYB_B.T
    size = np.abs(direct).max()
    predicted = hybrid_block(hybrid_from_bond(v_axis), 0)
    map_error = max(map_error, np.abs(direct - predicted).max() / size)
    four = np.array([direct[0, 0], direct[0, 1], direct[1, 1], direct[1, 2]])
    assert np.allclose(bond_from_hybrid(four), v_axis, atol=1e-7 * size)
    squares = four**2 @ np.array([1, 6, 3, 6])
    assert np.isclose(squares, v_axis**2 @ np.array([1, 2, 1, 2]), rtol=1e-7)
    for twist in (0.0, 35.0, 60.0, 100.0, 180.0):         # torsion law
        turn = Rotation.from_rotvec(np.radians(twist) * unit).as_matrix()
        hyb = 0.5 * np.concatenate([[1.0], turn @ (-TETRA[1])])
        phi = np.radians(180.0 + twist)
        law = (four[2] + 2 * four[3]) / 3 + 2 / 3 * np.cos(phi) * v_axis[3]
        assert abs(HYB_A[1] @ raw @ hyb - law) < 1e-7 * size
assert map_error < 1e-7

# ---------- Bloch matrices; k in units of 2 pi / a ----------


def bloch(onsite, blocks, k):
    phases = np.exp(0.5j * np.pi * (TETRA @ np.asarray(k, float)))
    ab = sum(p * b for p, b in zip(phases, blocks))
    return np.linalg.eigvalsh(np.block([[onsite, ab], [ab.conj().T, onsite]]))


def bands_hybrid(t, k):
    v1 = (eps_s - eps_p) / 4
    onsite = v1 * np.ones((4, 4)) + eps_p * np.eye(4)
    return bloch(onsite, [hybrid_block(t, n) for n in range(4)], k)


def bands_sp(v, k):
    blocks = []
    for u in TETRA / ROOT3:
        b = np.empty((4, 4))
        b[0, 0] = v[0]
        b[0, 1:], b[1:, 0] = v[1] * u, -v[1] * u
        b[1:, 1:] = v[2] * np.outer(u, u) + v[3] * (np.eye(3) - np.outer(u, u))
        blocks.append(b)
    return bloch(np.diag([eps_s, eps_p, eps_p, eps_p]), blocks, k)


GAMMA, XPOINT = (0, 0, 0), (1, 0, 0)
rng = np.random.default_rng(3)
k_list = rng.uniform(-1, 1, (30, 3))
results = []
for coefficients in (eta, eta_other):
    v = scale * coefficients
    t = hybrid_from_bond(v)
    for k in k_list:
        assert np.allclose(bands_hybrid(t, k), bands_sp(v, k), atol=1e-9)
    at_g, at_x = bands_sp(v, GAMMA), bands_sp(v, XPOINT)
    assert np.isclose(at_g[0], eps_s + t @ [1, 6, 3, 6])
    assert np.allclose(at_g[1:4], eps_p + t @ [1, -2, 3, -2])
    assert np.allclose(at_x[2:4], eps_p + t @ [1, -2, -1, 2])
    assert np.isclose(at_g[3] - at_x[3], -4 * v[3])
    t_kept = np.array([t[0], 0, 0, 0])
    flat = np.array([bands_hybrid(t_kept, k)[2:4] for k in k_list])
    assert np.allclose(flat, eps_p + t[0], atol=1e-9)     # flat upper pair
    assert np.allclose(bands_sp(bond_from_hybrid(t_kept), k_list[0]),
                       bands_hybrid(t_kept, k_list[0]), atol=1e-9)
    results.append((v, t, at_g, at_x, bands_hybrid(t_kept, GAMMA),
                    bands_hybrid(t_kept, XPOINT)))
v, t, at_g, at_x, kept_g, kept_x = results[0]
v_o, t_o, g_o, x_o, _, _ = results[1]

# ---------- size of neglected overlap ----------
s_bond = along_z(atom_qz, d_bohr, 'overlap')
s_hyb = hybrid_from_bond(s_bond)
s_hyb_tz = hybrid_from_bond(along_z(atom_tz, d_bohr, 'overlap'))
s_second = along_z(atom_qz, np.sqrt(8 / 3) * d_bohr, 'overlap')
s_second_tz = along_z(atom_tz, np.sqrt(8 / 3) * d_bohr, 'overlap')
shift_1 = np.abs(s_hyb - s_hyb_tz).max()
shift_2 = np.abs(s_second - s_second_tz).max()
assert max(shift_1, shift_2) < 0.02                      # basis convergence


def row(values, digits=3):
    return '  '.join(f'{x:.{digits}f}' for x in values)


eta_t, eta_t_o = hybrid_from_bond(eta), hybrid_from_bond(eta_other)
weights = t**2 * np.array([1, 6, 3, 6])
print(f'bond length d = {d_nm:.3f} nm')
print(f'e_p - e_s = {split:.2f} eV; V1 = {(eps_s - eps_p) / 4:.3f} eV')
print(f'hbar^2/(m d^2) = {scale:.4f} eV')
print('order of bond integrals: ss-sigma, sp-sigma, pp-sigma, pp-pi')
print('order of hybrid elements: T1, T2, T3, T4')
print('Harrison coefficients, main set:', row(eta, 2))
print('bond integrals, main set (eV):', row(v))
print('T / (hbar^2/(m d^2)), main set:', row(eta_t, 4))
print('T, main set (eV):', row(t))
print('T2/T1, T3/T1, T4/T1, main set:', row(t[1:] / t[0], 4))
print('share of sum of squares, T1..T4 (%):',
      row(100 * weights / weights.sum(), 2))
print('discarded share of sum of squares (%):',
      f'{100 * weights[1:].sum() / weights.sum():.2f}')
print('bond integrals implied by T1 alone (eV):',
      row(bond_from_hybrid([t[0], 0, 0, 0])))
print('energies below are relative to e_p')
print(f'Gamma, bonding s: full {at_g[0]:.3f} eV, T1 only {kept_g[0]:.3f} eV')
print(f'Gamma, bonding p: full {at_g[3]:.3f} eV, T1 only {kept_g[3]:.3f} eV')
print(f'X, upper valence pair: full {at_x[3]:.3f} eV,',
      f'T1 only {kept_x[3]:.3f} eV')
print('shift of Gamma bonding s from T2, T3, T4 (eV):',
      row(t[1:] * np.array([6, 3, 6])))
print('shift of Gamma bonding p from T2, T3, T4 (eV):',
      row(t[1:] * np.array([-2, 3, -2])))
print(f'valence width at Gamma: full {at_g[3] - at_g[0]:.3f} eV,',
      f'T1 only {kept_g[3] - kept_g[0]:.3f} eV')
print(f'upper valence drop Gamma to X: full {at_g[3] - at_x[3]:.3f} eV,',
      f'T1 only {abs(kept_g[3] - kept_x[3]):.3f} eV')
print('Harrison coefficients, second set:', row(eta_other, 2))
print('T / (hbar^2/(m d^2)), second set:', row(eta_t_o, 4))
print('T, second set (eV):', row(t_o))
print(f'second set: valence width at Gamma {g_o[3] - g_o[0]:.3f} eV,',
      f'drop Gamma to X {g_o[3] - x_o[3]:.3f} eV')
print('free-atom ROHF overlaps, s and p functions of cc-pVQZ:')
print('bond overlaps at d:', row(s_bond))
print('hybrid overlaps at d, T1..T4 pattern:', row(s_hyb))
print(f'second-neighbour distance = {np.sqrt(8 / 3) * d_nm:.4f} nm')
print('bond overlaps at second-neighbour distance:', row(s_second))
print(f'largest cc-pVTZ to cc-pVQZ shift: hybrids at d {shift_1:.5f},',
      f'second neighbour {shift_2:.5f}')
print(f'largest relative error of the map on integrals: {map_error:.1e}')
print('success')
```

Printed output:

```
bond length d = 0.235 nm
e_p - e_s = 7.00 eV; V1 = -1.750 eV
hbar^2/(m d^2) = 1.3798 eV
order of bond integrals: ss-sigma, sp-sigma, pp-sigma, pp-pi
order of hybrid elements: T1, T2, T3, T4
Harrison coefficients, main set: -1.32  1.42  2.22  -0.63
bond integrals, main set (eV): -1.821  1.959  3.063  -0.869
T / (hbar^2/(m d^2)), main set: -3.2248  -0.1849  0.3149  -0.3151
T, main set (eV): -4.450  -0.255  0.435  -0.435
T2/T1, T3/T1, T4/T1, main set: 0.0573  -0.0977  0.0977
share of sum of squares, T1..T4 (%): 90.45  1.78  2.59  5.18
discarded share of sum of squares (%): 9.55
bond integrals implied by T1 alone (eV): -1.112  1.927  3.337  0.000
energies below are relative to e_p
Gamma, bonding s: full -14.285 eV, T1 only -11.450 eV
Gamma, bonding p: full -1.766 eV, T1 only -4.450 eV
X, upper valence pair: full -5.243 eV, T1 only -4.450 eV
shift of Gamma bonding s from T2, T3, T4 (eV): -1.531  1.304  -2.609
shift of Gamma bonding p from T2, T3, T4 (eV): 0.510  1.304  0.870
valence width at Gamma: full 12.519 eV, T1 only 7.000 eV
upper valence drop Gamma to X: full 3.477 eV, T1 only 0.000 eV
Harrison coefficients, second set: -1.40  1.84  3.24  -0.81
T / (hbar^2/(m d^2)), second set: -4.3735  -0.0712  0.4512  -0.3588
T, second set (eV): -6.035  -0.098  0.623  -0.495
second set: valence width at Gamma 11.747 eV, drop Gamma to X 4.471 eV
free-atom ROHF overlaps, s and p functions of cc-pVQZ:
bond overlaps at d: 0.268  -0.413  -0.327  0.274
hybrid overlaps at d, T1..T4 pattern: 0.670  0.104  -0.207  0.066
second-neighbour distance = 0.3838 nm
bond overlaps at second-neighbour distance: 0.044  -0.117  -0.195  0.057
largest cc-pVTZ to cc-pVQZ shift: hybrids at d 0.00514, second neighbour 0.00649
largest relative error of the map on integrals: 1.7e-16
success
```
